# Removing white measurement noise from a measured edge roughness: a program that tests the result

```python
# Result under test: unbiased edge roughness
#   sigma = sqrt(sigma_m^2 - S_n/dx)
# sigma_m: measured one-sigma roughness (nm); dx: sampling step (nm)
# S_n: two-sided white-noise density (nm^3), frequency in cycles/nm
# True-edge model: covariance sigma^2 exp(-|x|/xi), xi = correlation length
# Synthetic edges with known truth test the formula and its biases.
import numpy as np
from scipy import signal, integrate, linalg, special

sigma_m, dx, S_n = 2.5, 2.0, 4.5
xi, N, M = 25.0, 1024, 50
beam_sd, w = 1.0, 0.05
f_low, f_high = 0.20, 0.25
length = N * dx

noise_var = S_n / dx
noise_sd = np.sqrt(noise_var)
true_var = sigma_m**2 - noise_var
sigma = np.sqrt(true_var)
assert abs(sigma - 2.0) < 1e-12


def band_floor(y, onesided=False):
    """Mean periodogram density of each edge in the floor band."""
    f, p = signal.periodogram(y, fs=1 / dx, detrend=False,
                              return_onesided=onesided, axis=-1)
    use = (f >= f_low) & (f < f_high)
    return p[:, use].mean(axis=1), int(use.sum())


# White noise: density and variance, two-sided and one-sided
rng = np.random.default_rng(12345)
trials = 3000
noise = noise_sd * rng.standard_normal((trials, N))
floor_two, n_bins = band_floor(noise)
floor_one, _ = band_floor(noise, onesided=True)
assert abs(floor_two.mean() - S_n) < 0.04
assert abs(floor_one.mean() - 2 * S_n) < 0.08


# Sampled spectrum of the true edge, against an explicit alias sum
def sampled_shape(f):
    """Sampled density divided by sigma^2 dx."""
    b = dx / xi
    return np.sinh(b) / (np.cosh(b) - np.cos(2 * np.pi * f * dx))


orders = np.arange(-20000, 20001)
for f_test in (0.01, 0.1, 0.2, 0.25):
    f_alias = f_test + orders / dx
    alias_sum = np.sum(2 * true_var * xi
                       / (1 + (2 * np.pi * f_alias * xi)**2))
    formula = true_var * dx * sampled_shape(f_test)
    assert abs(alias_sum / formula - 1) < 1e-4
f_band = np.linspace(f_low, f_high, 2001)
c_tail = sampled_shape(f_band).mean()
tail_density = true_var * dx * c_tail

# Fraction of true variance removed with mean and tilt
position = np.arange(N)
basis, _ = np.linalg.qr(np.column_stack([np.ones(N), position - (N - 1) / 2]))
corr = linalg.toeplitz(np.exp(-position * dx / xi))
q_trend = np.trace(basis.T @ corr @ basis) / N
assert abs(q_trend / (4 * xi / length) - 1) < 0.10  # long-edge limit
noise_lost = 2 * noise_var / N

# Synthetic noisy edges with known roughness
a = np.exp(-dx / xi)
drive = sigma * rng.standard_normal((trials, N))
drive[:, 1:] *= np.sqrt(1 - a**2)
edges = signal.lfilter([1.0], [1.0, -a], drive, axis=1) + noise
edges = signal.detrend(edges, axis=1, type="linear")
edge_var = np.mean(edges**2, axis=1)
edge_floor, _ = band_floor(edges)
naive_var = edge_var.mean() - edge_floor.mean() / dx
predicted_var = true_var * (1 - q_trend - c_tail) - noise_lost
# tolerances are about four to six standard errors of the simulation
assert abs(edge_floor.mean() - (S_n + tail_density)) < 0.04
assert abs(naive_var - predicted_var) < 0.05
recovered = np.sqrt(naive_var / (1 - q_trend - c_tail))
assert abs(recovered - sigma) < 0.02

# Sampling errors
sum_cov2 = sigma_m**4 + true_var**2 * 2 * a**2 / (1 - a**2)
sd_var_one = np.sqrt(2 * sum_cov2 / N)
# formula ignores detrending, which lowers the spread by some percent
assert abs(edge_var.std() / sd_var_one - 1) < 0.12
sd_floor_one = (S_n + tail_density) / np.sqrt(n_bins)
assert abs(edge_floor.std() / sd_floor_one - 1) < 0.08
err_var = sd_var_one / np.sqrt(M) / (2 * sigma)
err_floor = sd_floor_one / np.sqrt(M) / (2 * sigma * dx)

# Beam averaging along the edge: closed form against quadrature
beam_factor = np.exp((beam_sd / xi)**2) * special.erfc(beam_sd / xi)


def blurred_density(f):
    k = 2 * np.pi * f
    return 2 * 2 * xi / (1 + (k * xi)**2) * np.exp(-(k * beam_sd)**2)


beam_quad = integrate.quad(blurred_density, 0, 0.05, limit=200)[0]
beam_quad += integrate.quad(blurred_density, 0.05, 2.0, limit=200)[0]
assert abs(beam_quad - beam_factor) < 1e-7

# Noise correlated between neighbours by a weak three-point filter
power = (1 - 2 * w + 2 * w * np.cos(2 * np.pi * f_band * dx))**2
noise_ratio = ((1 - 2 * w)**2 + 2 * w**2) / power.mean()
filtered = (w * noise[:, :-2] + (1 - 2 * w) * noise[:, 1:-1]
            + w * noise[:, 2:])
filtered_floor, _ = band_floor(filtered)
simulated_ratio = filtered.var() / (filtered_floor.mean() / dx)
assert abs(simulated_ratio / noise_ratio - 1) < 0.01
sigma_corr_noise = np.sqrt(sigma_m**2 - noise_ratio * noise_var)

# Other readings of the same data
sigma_onesided = np.sqrt(sigma_m**2 - noise_var / 2)
var_if_three_sigma = (sigma_m / 3)**2
assert var_if_three_sigma < noise_var


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("MAIN ESTIMATE")
show("measured roughness, one sigma", sigma_m, "nm")
show("sampling step", dx, "nm")
show("two-sided noise floor", S_n, "nm^3")
show("full two-sided band width", 1 / dx, "1/nm")
show("measured variance", sigma_m**2, "nm^2")
show("noise variance", noise_var, "nm^2")
show("noise, one sigma", noise_sd, "nm")
show("unbiased variance", true_var, "nm^2")
show("unbiased roughness, one sigma", sigma, "nm")
show("unbiased roughness, three sigma", 3 * sigma, "nm")
print("OTHER READINGS")
show("roughness if floor were one-sided", sigma_onesided, "nm")
show("measured variance if 2.5 nm were three sigma",
     var_if_three_sigma, "nm^2")
print("MODEL INPUTS")
show("correlation length", xi, "nm", 1)
print(f"points per edge: {N}; edges: {M}; floor bins: {n_bins}")
show("edge length", length, "nm", 0)
print(f"floor band: {f_low:.2f} to {f_high:.2f} cycles/nm")
show("beam standard deviation", beam_sd, "nm")
show("noise filter side weight w", w, "")
print("NEGLECTED EFFECTS, ONE AT A TIME")
show("tail fraction c", c_tail, "", 4)
show("tail density in floor band, sigma 2 nm", tail_density, "nm^3")
show("roughness corrected for tail", np.sqrt(true_var / (1 - c_tail)), "nm")
show("detrending fraction q", q_trend, "", 4)
show("long-edge limit 4 xi/L", 4 * xi / length, "", 4)
show("roughness corrected for detrending",
     np.sqrt(true_var / (1 - q_trend)), "nm")
show("noise variance lost in detrending", noise_lost, "nm^2", 4)
show("roughness corrected for tail and detrending",
     np.sqrt(true_var / (1 - q_trend - c_tail)), "nm")
show("beam variance factor", beam_factor, "", 4)
show("roughness corrected for beam", sigma / np.sqrt(beam_factor), "nm")
show("correlated-noise variance ratio", noise_ratio, "")
show("roughness with correlated noise", sigma_corr_noise, "nm")
show("roughness if true floor is 10 % higher",
     np.sqrt(sigma_m**2 - 1.1 * noise_var), "nm")
show("roughness if true floor is 10 % lower",
     np.sqrt(sigma_m**2 - 0.9 * noise_var), "nm")
show("standard error from measured variance", err_var, "nm")
show("standard error from floor reading", err_floor, "nm")
print("SIMULATION CHECK")
print(f"synthetic edges: {trials}")
show("white-noise floor, two-sided", floor_two.mean(), "nm^3")
show("white-noise floor, one-sided", floor_one.mean(), "nm^3")
show("plain subtraction gives variance", naive_var, "nm^2")
show("predicted variance with both biases", predicted_var, "nm^2")
show("recovered roughness after correction", recovered, "nm")
print("tests ok")
```

It prints:

```
MAIN ESTIMATE
measured roughness, one sigma: 2.500 nm
sampling step: 2.000 nm
two-sided noise floor: 4.500 nm^3
full two-sided band width: 0.500 1/nm
measured variance: 6.250 nm^2
noise variance: 2.250 nm^2
noise, one sigma: 1.500 nm
unbiased variance: 4.000 nm^2
unbiased roughness, one sigma: 2.000 nm
unbiased roughness, three sigma: 6.000 nm
OTHER READINGS
roughness if floor were one-sided: 2.264 nm
measured variance if 2.5 nm were three sigma: 0.694 nm^2
MODEL INPUTS
correlation length: 25.0 nm
points per edge: 1024; edges: 50; floor bins: 102
edge length: 2048 nm
floor band: 0.20 to 0.25 cycles/nm
beam standard deviation: 1.000 nm
noise filter side weight w: 0.050
NEGLECTED EFFECTS, ONE AT A TIME
tail fraction c: 0.0413
tail density in floor band, sigma 2 nm: 0.331 nm^3
roughness corrected for tail: 2.043 nm
detrending fraction q: 0.0477
long-edge limit 4 xi/L: 0.0488
roughness corrected for detrending: 2.049 nm
noise variance lost in detrending: 0.0044 nm^2
roughness corrected for tail and detrending: 2.095 nm
beam variance factor: 0.9564
roughness corrected for beam: 2.045 nm
correlated-noise variance ratio: 1.253
roughness with correlated noise: 1.852 nm
roughness if true floor is 10 % higher: 1.943 nm
roughness if true floor is 10 % lower: 2.055 nm
standard error from measured variance: 0.023 nm
standard error from floor reading: 0.008 nm
SIMULATION CHECK
synthetic edges: 3000
white-noise floor, two-sided: 4.512 nm^3
white-noise floor, one-sided: 9.025 nm^3
plain subtraction gives variance: 3.648 nm^2
predicted variance with both biases: 3.640 nm^2
recovered roughness after correction: 2.001 nm
tests ok
```
